# Mean width gain of a conformal spacer on a rough mandrel edge: test program

```python
"""Mean horizontal width of a conformal spacer on a rough mandrel edge.

Result under test: for an edge x = h(y) covered by a film of thickness t,
    mean(w) - t = (t/2) mean(h'^2)   for gentle slopes and no pinched valley,
    mean(w)     = t mean(sqrt(1 + h'^2))   exactly, if no valley pinches shut
    (t * h'' / (1 + h'^2)^(3/2) < 1 everywhere).
w(y) is the film width along x at fixed y. The film is built directly as
the union of discs of radius t centred on the edge. Lengths are in nm.
sigma: rms edge roughness; xi: length parameter of the spectrum, equal to the
1/e correlation length for the Gaussian spectrum but not for the cut
exponential-type one.
"""
import numpy as np
import sympy as sp

STEP = 0.1  # grid step along the line, nm


def film_width(h, t):
    """Horizontal width from the disc maximum, with parabolic refinement."""
    n = len(h)
    m = int(t / STEP + 1e-9)
    padded = h[np.arange(-m, n + m) % n]
    offsets = np.arange(-m, m + 1) * STEP
    dome = np.sqrt(np.maximum(t**2 - offsets**2, 0.0))
    best = np.full(n, -np.inf)
    arg = np.zeros(n, dtype=int)
    for j in range(2 * m + 1):
        trial = padded[j:j + n] + dome[j]
        better = trial > best
        best[better] = trial[better]
        arg[better] = j
    assert arg.min() > 0 and arg.max() < 2 * m
    i = np.arange(n)
    left = padded[i + arg - 1] + dome[arg - 1]
    right = padded[i + arg + 1] + dome[arg + 1]
    top = best - (right - left)**2 / (8 * (right - 2 * best + left))
    return top - h


def derivatives(h):
    """First and second derivative of a periodic edge."""
    k = 2 * np.pi * np.fft.rfftfreq(len(h), STEP)
    f = np.fft.rfft(h)
    return (np.fft.irfft(1j * k * f, len(h)),
            np.fft.irfft(-k**2 * f, len(h)))


def edge_summary(h, t):
    """Width profile, direct gain, arc-length gain, slope gain, pinch number."""
    d1, d2 = derivatives(h)
    w = film_width(h, t)
    arc = t * np.mean(np.sqrt(1 + d1**2) - 1)
    slope = t / 2 * np.mean(d1**2)
    pinch = t * np.max(d2 / (1 + d1**2)**1.5)
    return w, w.mean() - t, arc, slope, pinch


def random_edge(spectrum, length, sigma, rng):
    """Periodic edge with given spectrum and random phases."""
    n = int(round(length / STEP))
    k = 2 * np.pi * np.fft.rfftfreq(n, STEP)
    s = spectrum(k)
    norm = s[0] + 2 * s[1:].sum()
    amplitude = np.sqrt(4 * sigma**2 * s / norm)
    amplitude[0] = 0.0   # a uniform shift of the edge is dropped
    amplitude[-1] = 0.0
    phase = rng.uniform(0, 2 * np.pi, len(k))
    return np.fft.irfft(amplitude * n / 2 * np.exp(1j * phase), n)


# --- Exact area identity: X dY/dy - h - t*q is a total derivative ---------
ys, ts = sp.symbols("y t", positive=True)
for hs in (sp.sin(ys) + ys**2 / 5, sp.exp(ys / 3) * sp.cos(2 * ys)):
    p = sp.diff(hs, ys)
    q = sp.sqrt(1 + p**2)
    outer_x, outer_y = hs + ts / q, ys - ts * p / q
    boundary = -ts * hs * p / q - ts**2 / 2 * (sp.atan(p) + p / q**2)
    rest = outer_x * sp.diff(outer_y, ys) - hs - ts * q - sp.diff(boundary, ys)
    for y0, t0 in ((0.3, 0.7), (1.1, 2.3)):
        assert abs(sp.N(rest.subs({ys: y0, ts: t0}))) < 1e-10

t = 15.0
print(f"film thickness t = {t:.1f} nm")

# --- Sinusoidal edge: where the extra width sits --------------------------
amp, period = 2.0, 100.0
n = int(round(period / STEP))
y = np.arange(n) * STEP
k0 = 2 * np.pi / period
w, gain, arc, slope, pinch = edge_summary(amp * np.cos(k0 * y), t)
flank = w[n // 4] - t
assert abs(w[0] - t) < 1e-6 and abs(w[n // 2] - t) < 1e-6
assert abs(flank / (t * (amp * k0)**2 / 2) - 1) < 0.02
assert abs(gain - arc) < 1e-5
print(f"sinusoid: amplitude {amp:.1f} nm, period {period:.0f} nm")
print(f"  largest slope = {amp * k0:.4f}, pinch number = {pinch:.3f}")
print(f"  extra width at crest  = {abs(w[0] - t):.5f} nm")
print(f"  extra width at valley = {abs(w[n // 2] - t):.5f} nm")
print(f"  extra width at steepest point = {flank:.5f} nm")
print(f"  t*slope^2/2 at steepest point = {t * (amp * k0)**2 / 2:.5f} nm")
print(f"  mean gain, disc construction  = {gain:.5f} nm")
print(f"  mean gain, t/2 mean slope^2   = {slope:.5f} nm")

# --- Asymmetric edge: exact law and size of the first correction ----------
h = amp * (np.cos(k0 * y) + 0.4 * np.sin(2 * k0 * y + 0.5))
_, gain, arc, slope, pinch = edge_summary(h, t)
quartic = t / 8 * np.mean(derivatives(h)[0]**4)
assert pinch < 1 and abs(gain - arc) < 1e-5
assert abs((slope - gain) / quartic - 1) < 0.03
print("asymmetric two-wave edge:")
print(f"  mean gain, disc construction = {gain:.5f} nm")
print(f"  mean gain, arc length        = {arc:.5f} nm")
print(f"  mean gain, t/2 mean slope^2  = {slope:.5f} nm")
print(f"  slope formula minus disc     = {slope - gain:.6f} nm")
print(f"  t/8 mean slope^4             = {quartic:.6f} nm")

# --- Pinched valleys: the law must fail from above ------------------------
short = 20.0
ysh = np.arange(int(round(short / STEP))) * STEP
_, gain, arc, slope, pinch = edge_summary(
    amp * np.cos(2 * np.pi * ysh / short), t)
assert pinch > 1 and 0 < gain < 0.95 * arc
print(f"pinched sinusoid: amplitude {amp:.1f} nm, period {short:.0f} nm")
print(f"  pinch number = {pinch:.3f}")
print(f"  mean gain: disc {gain:.4f}, arc length {arc:.4f},"
      f" slope formula {slope:.4f} nm")

# --- Sidewall rough in both directions: ball instead of disc --------------
py, pz, a3 = 60.0, 80.0, 1.0
s = np.arange(-150, 151) * 0.1
r2 = s[:, None]**2 + s[None, :]**2
ball = np.where(r2 <= t**2, np.sqrt(np.maximum(t**2 - r2, 0)), -np.inf)
ky, kz = 2 * np.pi / py, 2 * np.pi / pz
total = 0.0
for yy in np.arange(12) * py / 12:
    for zz in np.arange(12) * pz / 12:
        wall = a3 * np.outer(np.cos(ky * (yy + s)), np.cos(kz * (zz + s)))
        here = a3 * np.cos(ky * yy) * np.cos(kz * zz)
        total += np.max(wall + ball) - here
gain3 = total / 144 - t
slope3 = t / 2 * a3**2 * (ky**2 + kz**2) / 4
assert abs(gain3 / slope3 - 1) < 0.015
print(f"sidewall rough along and up: amplitude {a3:.1f} nm,"
      f" periods {py:.0f} and {pz:.0f} nm")
print(f"  mean gain: ball {gain3:.4f}, two-slope formula {slope3:.4f} nm")
print(f"  part from slope along the line = {t * a3**2 * ky**2 / 8:.4f} nm")

# --- Worked example: random mandrel edge ----------------------------------
sigma, xi, length = 1.0, 20.0, 20000.0
rng = np.random.default_rng(7)
h = random_edge(lambda k: np.exp(-(k * xi)**2 / 4), length, sigma, rng)
w, gain, arc, slope, pinch = edge_summary(h, t)
ms_slope = np.mean(((np.roll(h, -1) - h) / STEP)**2)
predicted = t * sigma**2 / xi**2
assert abs(ms_slope / (2 * sigma**2 / xi**2) - 1) < 0.005
assert pinch < 1 and abs(gain - arc) < 1e-5
assert abs(gain / predicted - 1) < 0.01
blocks = w.reshape(20, -1).mean(axis=1)
print(f"example: sigma = {sigma:.1f} nm, xi = {xi:.0f} nm,"
      f" edge length = {length:.0f} nm")
print(f"  mean-square slope: sampled {ms_slope:.6f},"
      f" 2 sigma^2/xi^2 = {2 * sigma**2 / xi**2:.6f}")
print(f"  rms slope = {np.sqrt(ms_slope):.4f}, pinch number = {pinch:.3f}")
print(f"  mean width, disc construction = {w.mean():.4f} nm")
print(f"  mean gain, disc construction  = {gain:.5f} nm")
print(f"  mean gain, t sigma^2/xi^2     = {predicted:.5f} nm")
print(f"  relative gain = {100 * gain / t:.3f} %")
print(f"  standard deviation of local width = {w.std():.4f} nm")
print(f"  scatter of mean over 1000 nm pieces = {blocks.std(ddof=1):.4f} nm")

# --- Exponential-type edge with a shortest wave ---------------------------
# sigma and the spectrum parameter xi are kept; the 1/e correlation length
# changes with the cut.
print("exponential-type edge, by shortest wavelength kept:")
ratios = []
for cut in (40.0, 20.0, 10.0, 5.0):
    h = random_edge(
        lambda k: (k <= 2 * np.pi / cut) / (1 + (k * xi)**2),
        length, sigma, rng)
    _, g, arc, slope, pinch = edge_summary(h, t)
    assert 0 < g < arc + 1e-5
    if pinch < 1:
        assert abs(g - arc) < 1e-5
    ratios.append(g / slope)
    print(f"  {cut:4.0f} nm: pinch number {pinch:.2f}, disc gain {g:.4f} nm,"
          f" slope formula {slope:.4f} nm")
assert ratios[0] > 0.98 and ratios[-1] < 0.95

# --- Effects left out, for the example's numbers --------------------------
lean, error, cycle = 2.0, 0.01, 0.1
print("effects left out of the slope formula (example, cut at one height):")
print(f"  quartic slope term = {3 * t / 8 * ms_slope**2:.6f} nm")
print(f"  equal vertical roughness adds {t / 2 * ms_slope:.4f} nm")
print(f"  sidewall lean of {lean:.0f} degrees adds"
      f" {t * (1 / np.cos(np.radians(lean)) - 1):.4f} nm")
print(f"  thickness error of {100 * error:.0f} % shifts width by"
      f" {t * error:.3f} nm")
print(f"  one deposition cycle (rough input) = {cycle:.1f} nm,"
      f" gain/cycle = {gain / cycle:.2f}")
print("tests ok")
```

Output:

```
film thickness t = 15.0 nm
sinusoid: amplitude 2.0 nm, period 100 nm
  largest slope = 0.1257, pinch number = 0.118
  extra width at crest  = 0.00000 nm
  extra width at valley = 0.00000 nm
  extra width at steepest point = 0.11744 nm
  t*slope^2/2 at steepest point = 0.11844 nm
  mean gain, disc construction  = 0.05904 nm
  mean gain, t/2 mean slope^2   = 0.05922 nm
asymmetric two-wave edge:
  mean gain, disc construction = 0.09643 nm
  mean gain, arc length        = 0.09643 nm
  mean gain, t/2 mean slope^2  = 0.09712 nm
  slope formula minus disc     = 0.000683 nm
  t/8 mean slope^4             = 0.000696 nm
pinched sinusoid: amplitude 2.0 nm, period 20 nm
  pinch number = 2.961
  mean gain: disc 1.1550, arc length 1.3858, slope formula 1.4804 nm
sidewall rough along and up: amplitude 1.0 nm, periods 60 and 80 nm
  mean gain: ball 0.0320, two-slope formula 0.0321 nm
  part from slope along the line = 0.0206 nm
example: sigma = 1.0 nm, xi = 20 nm, edge length = 20000 nm
  mean-square slope: sampled 0.005000, 2 sigma^2/xi^2 = 0.005000
  rms slope = 0.0707, pinch number = 0.479
  mean width, disc construction = 15.0374 nm
  mean gain, disc construction  = 0.03736 nm
  mean gain, t sigma^2/xi^2     = 0.03750 nm
  relative gain = 0.249 %
  standard deviation of local width = 0.0520 nm
  scatter of mean over 1000 nm pieces = 0.0070 nm
exponential-type edge, by shortest wavelength kept:
    40 nm: pinch number 0.31, disc gain 0.0279 nm, slope formula 0.0279 nm
    20 nm: pinch number 1.07, disc gain 0.0643 nm, slope formula 0.0647 nm
    10 nm: pinch number 2.89, disc gain 0.1351 nm, slope formula 0.1393 nm
     5 nm: pinch number 8.52, disc gain 0.2259 nm, slope formula 0.2891 nm
effects left out of the slope formula (example, cut at one height):
  quartic slope term = 0.000141 nm
  equal vertical roughness adds 0.0375 nm
  sidewall lean of 2 degrees adds 0.0091 nm
  thickness error of 1 % shifts width by 0.150 nm
  one deposition cycle (rough input) = 0.1 nm, gain/cycle = 0.37
tests ok
```
